# Mott–Littleton energy and Jost corrections for charged defects, bulk and surface: a program that tests the result

```python
"""Two-region (Mott-Littleton) energy of a charged defect and its far-field terms.
Results under test (Gaussian atomic units, charge q, permittivity eps, radius R):
  two-region energy  E = E1(x) + E12(x,y) + y.A.y/2 = E1 + E12 - y.(dE12/dy)/2
                     (second form holds with the outer displacements y relaxed)
  bulk correction    -q^2 (1 - 1/eps) / (2R)
  surface share      -q^2 (eps - 1) / (eps + 1) / (2R)
  surface truncation -q^2 C(eps) / (2R) for a hemisphere in frozen surroundings.
x: inner coordinates, A: perfect-crystal Hessian of the outer region.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.special import ellipe, ellipkm1

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = HARTREE * BOHR          # e^2/(4 pi eps0) in eV angstrom

# ---------- anharmonic ionic chain: full relaxation against two regions ----------
N_IONS, CENTRE, REPULSION = 17, 8, 160.0      # repulsion in eV angstrom^8
SPRING = 3.0      # eV/angstrom^2, ties each ion to its perfect-lattice site
index = np.arange(N_IONS)
inner = abs(index - CENTRE) <= 2
outer = ~inner
all_pairs = 1.0 - np.eye(N_IONS)
pairs_inner = all_pairs * np.outer(inner, inner)
pairs_cross = all_pairs * (np.outer(inner, outer) + np.outer(outer, inner))
host_charge = (-1.0) ** index


def pair_energy(pos, charge, pairs):
    """Energy, gradient and Hessian of Coulomb plus r^-8 repulsion."""
    diff = pos[:, None] - pos[None, :]
    r = abs(diff) + np.eye(N_IONS)
    qq = COULOMB * np.outer(charge, charge)
    energy = 0.5 * np.sum(pairs * (qq / r + REPULSION / r**8))
    first = pairs * (-qq / r**2 - 8 * REPULSION / r**9)
    second = pairs * (2 * qq / r**3 + 72 * REPULSION / r**10)
    gradient = np.sum(first * np.sign(diff), axis=1)
    return energy, gradient, np.diag(second.sum(axis=1)) - second


def relax(function, start, free):
    pos = start.copy()
    for _ in range(40):
        _, grad, hess = function(pos)[:3]
        block = hess[np.ix_(free, free)]
        pos[free] -= np.linalg.pinv(block, rcond=1e-10, hermitian=True) @ grad[free]
    assert np.max(abs(function(pos)[1][free])) < 1e-8
    return pos


everything = np.ones(N_IONS, bool)
# The springs are unstretched in the perfect chain and do not affect its shape.
perfect = relax(lambda p: pair_energy(p, host_charge, all_pairs),
                2.0 * (index - CENTRE), everything)


def held_energy(pos, charge, pairs, held):
    """Pair energy plus the site springs of the ions selected by held."""
    energy, gradient, hessian = pair_energy(pos, charge, pairs)
    shift = np.where(held, pos - perfect, 0.0)
    return (energy + 0.5 * SPRING * shift @ shift, gradient + SPRING * shift,
            hessian + SPRING * np.diag(held.astype(float)))


perfect_energy, _, perfect_hessian = held_energy(
    perfect, host_charge, all_pairs, everything)
outer_hessian = perfect_hessian * np.outer(outer, outer)
perfect_inner_energy = pair_energy(perfect, host_charge, pairs_inner)[0]


def two_region(pos, charge):
    """Energy, gradient, Hessian, and the energy with E2 eliminated."""
    e1, g1, h1 = held_energy(pos, charge, pairs_inner, inner)
    ec, gc, hc = pair_energy(pos, charge, pairs_cross)
    reference = np.where(inner, perfect, pos)
    er, gr, hr = pair_energy(reference, host_charge, pairs_cross)
    gr = np.where(inner, 0.0, gr)
    hr = hr * np.outer(outer, outer)
    y = np.where(inner, 0.0, pos - perfect)
    linear_part = e1 - perfect_inner_energy + ec - er
    slope = np.where(inner, 0.0, gc - gr)
    energy = linear_part + 0.5 * y @ outer_hessian @ y
    gradient = g1 + gc - gr + outer_hessian @ y
    return (energy, gradient, h1 + hc - hr + outer_hessian,
            linear_part - 0.5 * y @ slope)


chain = {}
for extra in (0.2, 0.1):
    charge = host_charge.copy()
    charge[CENTRE] += extra
    full_pos = relax(lambda p: held_energy(p, charge, all_pairs, everything),
                     perfect, everything)
    full = held_energy(full_pos, charge, all_pairs, everything)[0] - perfect_energy
    pos = relax(lambda p: two_region(p, charge), perfect, everything)
    energy, _, _, eliminated = two_region(pos, charge)
    assert abs(energy - eliminated) < 1e-9
    chain[extra] = (full, energy, energy - full, pos, charge)
harmonic_ratio = chain[0.2][2] / chain[0.1][2]
assert 6.5 < harmonic_ratio < 9.5             # cubic remainder: about 8
_, _, _, pos_min, charge = chain[0.2]
largest_outer = np.max(abs((pos_min - perfect)[outer]))

# errors caused by a wrong outer displacement, y -> (1+s) y
scale_errors = {}
for s in (0.1, 0.05):
    trial = np.where(inner, pos_min, perfect + (1 + s) * (pos_min - perfect))
    here, best = two_region(trial, charge), two_region(pos_min, charge)
    scale_errors[s] = (here[0] - best[0], here[3] - best[3])
ratio_original = scale_errors[0.1][0] / scale_errors[0.05][0]
ratio_eliminated = scale_errors[0.1][1] / scale_errors[0.05][1]
assert abs(ratio_original - 4) < 0.3 and abs(ratio_eliminated - 2) < 0.2

# force rule, away from the minimum in x, with y relaxed
moved = CENTRE + 2                            # inner ion next to the outer region
INWARD = 0.02                                 # angstrom, towards the defect
shifted = pos_min.copy()
shifted[moved] -= INWARD
shifted = relax(lambda p: two_region(p, charge), shifted, outer)
_, shifted_gradient, shifted_hessian, _ = two_region(shifted, charge)
partial_slope = shifted_gradient[moved]
y_shifted = (shifted - perfect)[outer]
predicted_gap = -0.5 * y_shifted @ shifted_hessian[moved, outer]
step = 1e-4
relaxed_values, frozen_values = [], []
for sign in (1, -1):
    trial = shifted.copy()
    trial[moved] += sign * step
    frozen_values.append(two_region(trial, charge)[3])
    trial = relax(lambda p: two_region(p, charge), trial, outer)
    relaxed_values.append(two_region(trial, charge)[3])
total_slope = (relaxed_values[0] - relaxed_values[1]) / (2 * step)
wrong_slope = (frozen_values[0] - frozen_values[1]) / (2 * step)
assert abs(total_slope - partial_slope) < 1e-5
assert abs(wrong_slope - partial_slope) > 1e-3
assert abs(wrong_slope - partial_slope - predicted_gap) < 1e-5

# ---------- bulk: unit charge in a cubic lattice of interacting dipoles ----------
EPS, SPACING = 3.0, 3.0                      # spacing in angstrom
polarisability = 3 / (4 * np.pi) * (EPS - 1) / (EPS + 2)     # in spacing^3
cutoffs = np.arange(5, 13)
half = np.arange(12) + 0.5
sites = np.array(list(itertools.product(half, repeat=3)))
radius = np.linalg.norm(sites, axis=1)
order = np.argsort(radius, kind="stable")
sites, radius = sites[order], radius[order]
sites, radius = sites[radius <= cutoffs[-1]], radius[radius <= cutoffs[-1]]
n_sites = len(sites)
# Mirror symmetry: one octant is solved, its eight images supply the fields.
matrix = np.zeros((n_sites, 3, n_sites, 3))
for mirror in itertools.product((1, -1), repeat=3):
    mirror = np.array(mirror)
    d = sites[:, None, :] - sites[None, :, :] * mirror
    r2 = np.sum(d * d, axis=2)
    r2[r2 == 0] = np.inf                     # no self-field
    for a in range(3):
        for b in range(3):
            tensor = 3 * d[:, :, a] * d[:, :, b] * r2**-2.5 - (a == b) * r2**-1.5
            matrix[:, a, :, b] -= tensor * mirror[b]
matrix = matrix.reshape(3 * n_sites, 3 * n_sites)
matrix[np.diag_indices(3 * n_sites)] += 1 / polarisability
bare_field = (sites / radius[:, None] ** 3).ravel()
cluster_n, cluster_r, cluster_w, dipoles = [], [], [], []
for cutoff in cutoffs:
    n = int(np.sum(radius <= cutoff))
    p = np.linalg.solve(matrix[:3 * n, :3 * n], bare_field[:3 * n])
    dipoles.append(p)
    cluster_n.append(8 * n)
    cluster_r.append((3 * 8 * n / (4 * np.pi)) ** (1 / 3))
    cluster_w.append(-4 * bare_field[:3 * n] @ p)
cluster_r, cluster_w = np.array(cluster_r), np.array(cluster_w)
bulk_factor = 1 - 1 / EPS
slope, intercept = np.polyfit(1 / cluster_r, cluster_w, 1)
# The boundary is rough on the scale of one spacing, hence five per cent.
assert abs(2 * slope / bulk_factor - 1) < 0.05
corrected = cluster_w - bulk_factor / (2 * cluster_r)
assert np.ptp(corrected) < 0.1 * np.ptp(cluster_w)

# far-field dipole times r^2, averaged over directions
p_largest = dipoles[-1].reshape(-1, 3)
middle = (radius > 5) & (radius < 9)
radial = np.sum(p_largest * sites, axis=1) * radius
dipole_coefficient = radial[middle].mean()
assert abs(dipole_coefficient * 4 * np.pi / bulk_factor - 1) < 0.03

# energy change on adding a shell: final dipoles times field before the addition
small, large = len(dipoles[0]), len(dipoles[1])
field_before = bare_field[small:large] - matrix[small:large, :small] @ dipoles[0]
shell_change = -4 * dipoles[1][small:] @ field_before
assert abs(shell_change - (cluster_w[1] - cluster_w[0])) < 1e-9

# ---------- surface: polarisation integral against image energy ----------
def surface_integral(eps, height, r_min):
    """-1/2 integral of P.E0 over the half-space beyond r_min, unit charge."""
    def integrand(cosine, r):
        s2 = r * r + height**2 + 2 * r * height * cosine
        polarisation = (eps - 1) / (4 * np.pi) * 2 / (eps + 1) / s2
        return -0.5 * polarisation / s2 * 2 * np.pi * r * r
    return dblquad(integrand, r_min, np.inf, 0, 1)[0]


surface_factor = (EPS - 1) / (EPS + 1)
image_quadrature = surface_integral(EPS, 1.0, 0.0)
image_formula = -surface_factor / 4
assert abs(image_quadrature / image_formula - 1) < 1e-5
share_ratio = surface_integral(EPS, 1.0, 100.0) / (-surface_factor / 200)
assert abs(share_ratio - 1) < 0.02           # height/R = 0.01


# ---------- surface: truncated hemisphere, by two independent methods ----------
def truncation_modes(eps, n_in=120, n_out=480):
    """C(eps) by matching inner harmonics to outer multipoles at r = 1."""
    x, w = np.polynomial.legendre.leggauss(320)
    x, w = 0.5 * (x + 1), 0.5 * w
    values = np.polynomial.legendre.legvander(x, n_out)
    overlap = (values.T * w) @ values[:, :n_in + 1]
    l, m = np.arange(n_out + 1), np.arange(n_in + 1)
    lower_scale = np.where(m % 2 == 0, 1.0, 1 / eps)
    parity = (-1.0) ** (l[:, None] + m[None, :])
    projection = overlap * (1 + parity * lower_scale)
    norm = (1 + eps * lower_scale**2) / (2 * m + 1)
    weight = (l + 1) * (2 * l + 1) / 2
    system = np.diag(m * norm) + (projection.T * weight) @ projection
    source = np.zeros(n_in + 1)
    source[0] = 2.0
    return np.linalg.solve(system, source)[0] - 2 / (eps + 1)


def truncation_charges(eps, n=300):
    """C(eps) from the bound charge on rings covering the hemisphere."""
    mid = (np.arange(n) + 0.5) / n
    theta = np.pi / 2 * (1 + mid)
    rho = np.concatenate([mid, np.sin(theta)])
    z = np.concatenate([np.zeros(n), np.cos(theta)])
    n_rho = np.concatenate([np.zeros(n), np.sin(theta)])
    n_z = np.concatenate([np.ones(n), np.cos(theta)])
    width = np.concatenate([np.full(n, 1 / n), np.full(n, np.pi / 2 / n)])
    ri, rj = rho[:, None], rho[None, :]
    dz = z[:, None] - z[None, :]
    far2 = (ri + rj) ** 2 + dz**2
    near2 = (ri - rj) ** 2 + dz**2
    np.fill_diagonal(near2, 1e-3 * np.diag(far2))     # replaced below
    inv1 = 4 * ellipkm1(near2 / far2) / np.sqrt(far2)
    inv3 = 4 * ellipe(1 - near2 / far2) / (near2 * np.sqrt(far2))
    cos3 = ((ri**2 + rj**2 + dz**2) * inv3 - inv1) / (2 * ri * rj)
    kernel = n_rho[:, None] * (ri * inv3 - rj * cos3) + n_z[:, None] * dz * inv3
    np.fill_diagonal(kernel, 0.0)
    strip = rho * width
    # Gauss's law for a charge on the surface fixes the self-term.
    np.fill_diagonal(kernel, (2 * np.pi - strip @ kernel) / strip)
    contrast = (eps - 1) / (eps + 1) / (2 * np.pi)
    source = np.concatenate([np.zeros(n), np.full(n, 2 / (eps + 1))])
    sigma = np.linalg.solve(np.eye(2 * n) - contrast * kernel * strip,
                            contrast * source)
    return np.sum(2 * np.pi * strip * sigma / np.sqrt(rho**2 + z**2))


truncation = {}
for eps in (EPS, 10.0):
    truncation[eps] = (truncation_modes(eps), truncation_charges(eps))
    assert abs(truncation[eps][1] / truncation[eps][0] - 1) < 0.01
    assert truncation[eps][0] > (eps - 1) / (eps + 1)
conductor = truncation_modes(1e6)
capacitance = 2 * (1 - 1 / np.sqrt(3))       # conducting hemisphere, unit radius
# The sharp rim makes the mode series converge slowly.
assert abs(conductor * capacitance - 1) < 5e-3

# ---------- printed numbers ----------
print(f"Coulomb constant: {COULOMB:.5f} eV angstrom")
print(f"chain: {N_IONS} ions, {inner.sum()} inner, repulsion {REPULSION:.0f} eV A^8")
print(f"chain: site spring {SPRING:.1f} eV/angstrom^2")
print(f"chain: central host spacing {perfect[9] - perfect[8]:.4f} angstrom")
for extra in (0.2, 0.1):
    full, energy, error = chain[extra][:3]
    print(f"chain, extra charge {extra} e: full energy {full:.7f} eV")
    print(f"   two-region energy {energy:.7f} eV, error {error:.3e} eV")
print(f"   ratio of the two errors: {harmonic_ratio:.3f}")
print(f"largest outer displacement, 0.2 e: {largest_outer:.5f} angstrom")
print(f"y 10% too large: original-form error {scale_errors[0.1][0]:.3e} eV")
print(f"   eliminated-form error {scale_errors[0.1][1]:.3e} eV")
print(f"   ratios, 10% to 5%: {ratio_original:.3f} and {ratio_eliminated:.3f}")
print(f"boundary ion moved inward by {INWARD} angstrom, 0.2 e, y relaxed:")
print(f"   displacement of its outer neighbour: "
      f"{(shifted - perfect)[moved + 1]:.5f} angstrom")
print(f"   dE/dx at fixed y, original form: {partial_slope:.5f} eV/angstrom")
print(f"   total derivative, eliminated form: {total_slope:.5f} eV/angstrom")
print(f"   fixed-y derivative, eliminated form: {wrong_slope:.5f} eV/angstrom")
print(f"   gap {wrong_slope - partial_slope:.5f}, predicted {predicted_gap:.5f} "
      "eV/angstrom")
print(f"lattice: eps {EPS:.1f}, spacing {SPACING:.1f} angstrom, charge 1 e")
print(f"polarisability volume: {polarisability * SPACING**3:.4f} angstrom^3")
print("sites, R (angstrom), cluster energy (eV), with Jost term (eV):")
unit = COULOMB / SPACING
for i in (0, 2, 4, 7):
    print(f"   {cluster_n[i]:5d} {cluster_r[i] * SPACING:8.3f} "
          f"{cluster_w[i] * unit:10.5f} {corrected[i] * unit:10.5f}")
print(f"spread of all {len(cutoffs)} clusters, raw: {np.ptp(cluster_w) * unit:.5f} eV")
print(f"   with Jost term: {np.ptp(corrected) * unit:.5f} eV")
print(f"fitted bulk factor: {2 * slope:.4f}; formula 1-1/eps: {bulk_factor:.4f}")
print(f"fitted infinite-lattice energy: {intercept * unit:.5f} eV")
print(f"far dipole * r^2 / cell volume: {dipole_coefficient:.5f} e")
print(f"   formula (1-1/eps)/(4 pi): {bulk_factor / (4 * np.pi):.5f} e")
print(f"energy of added shell, reciprocity: {shell_change * unit:.6f} eV")
print(f"   by difference: {(cluster_w[1] - cluster_w[0]) * unit:.6f} eV")
print(f"image energy at 1 angstrom, quadrature: {image_quadrature * COULOMB:.5f} eV")
print(f"   image formula: {image_formula * COULOMB:.5f} eV")
print(f"outer share / surface formula at height/R = 0.01: {share_ratio:.4f}")
for eps in (EPS, 10.0):
    modes, charges = truncation[eps]
    share = (eps - 1) / (eps + 1)
    print(f"eps {eps:.0f}: surface share factor {share:.4f}, C by modes {modes:.4f}")
    print(f"   C by surface charges {charges:.4f}, C/share {modes / share:.4f}")
print(f"C in the conducting limit: {conductor:.4f}; exact {1 / capacitance:.4f}")
R_EXAMPLE = 15.0
base = COULOMB / (2 * R_EXAMPLE)
print(f"example: R {R_EXAMPLE:.0f} angstrom, q 1 e, eps {EPS:.0f}")
print(f"   bulk E12 {-2 * base * bulk_factor:.5f} eV, E2 {base * bulk_factor:.5f} eV")
for label, factor in (("bulk Jost correction", bulk_factor),
                      ("surface outer share", surface_factor),
                      ("surface truncation correction", truncation[EPS][0])):
    value = -base * factor
    print(f"   {label}: {value:.5f} eV = {value / HARTREE:.6f} hartree")
print("no test failed")
```

Output:

```
Coulomb constant: 14.39965 eV angstrom
chain: 17 ions, 5 inner, repulsion 160 eV A^8
chain: site spring 3.0 eV/angstrom^2
chain: central host spacing 2.0025 angstrom
chain, extra charge 0.2 e: full energy -1.8518483 eV
   two-region energy -1.8518636 eV, error -1.538e-05 eV
chain, extra charge 0.1 e: full energy -0.9185004 eV
   two-region energy -0.9185026 eV, error -2.179e-06 eV
   ratio of the two errors: 7.057
largest outer displacement, 0.2 e: 0.01121 angstrom
y 10% too large: original-form error 1.902e-05 eV
   eliminated-form error -1.902e-04 eV
   ratios, 10% to 5%: 4.000 and 2.000
boundary ion moved inward by 0.02 angstrom, 0.2 e, y relaxed:
   displacement of its outer neighbour: -0.02222 angstrom
   dE/dx at fixed y, original form: -0.27109 eV/angstrom
   total derivative, eliminated form: -0.27109 eV/angstrom
   fixed-y derivative, eliminated form: -0.35094 eV/angstrom
   gap -0.07985, predicted -0.07985 eV/angstrom
lattice: eps 3.0, spacing 3.0 angstrom, charge 1 e
polarisability volume: 2.5783 angstrom^3
sites, R (angstrom), cluster energy (eV), with Jost term (eV):
     552   15.266   -2.93004   -3.24445
    1472   21.170   -3.01539   -3.24211
    3112   27.171   -3.06454   -3.24119
    7208   35.950   -3.10705   -3.24057
spread of all 8 clusters, raw: 0.17702 eV
   with Jost term: 0.00388 eV
fitted bulk factor: 0.6527; formula 1-1/eps: 0.6667
fitted infinite-lattice energy: -3.23759 eV
far dipole * r^2 / cell volume: 0.05307 e
   formula (1-1/eps)/(4 pi): 0.05305 e
energy of added shell, reciprocity: -0.047019 eV
   by difference: -0.047019 eV
image energy at 1 angstrom, quadrature: -1.79996 eV
   image formula: -1.79996 eV
outer share / surface formula at height/R = 0.01: 0.9901
eps 3: surface share factor 0.5000, C by modes 0.5572
   C by surface charges 0.5572, C/share 1.1143
eps 10: surface share factor 0.8182, C by modes 0.9523
   C by surface charges 0.9523, C/share 1.1639
C in the conducting limit: 1.1829; exact 1.1830
example: R 15 angstrom, q 1 e, eps 3
   bulk E12 -0.63998 eV, E2 0.31999 eV
   bulk Jost correction: -0.31999 eV = -0.011759 hartree
   surface outer share: -0.23999 eV = -0.008820 hartree
   surface truncation correction: -0.26743 eV = -0.009828 hartree
no test failed
```
